# Ridley's Third-Body Exclusion for Ionised Impurities and Its Weak-Screening Limit, part 1

(Sections cited here and not found follow in the second part.)

## First half: from a crowded path to the total rate

### The difficulty

Consider a compensated n-type semiconductor at low temperature. Donors have given electrons to acceptors, so the crystal holds many charged impurities and few mobile electrons. In the model used here, only the mobile electrons screen. If their density falls while the impurities stay, each impurity acts over a longer distance, and the calculated rate at which one carrier is scattered grows without bound. Yet the impurities are no more numerous than before. When their calculated targets overlap, should a passing electron be counted as scattered separately by all of them?

Ridley's third-body exclusion answers no. While an electron is close to one impurity, a more distant impurity is denied a separate collision. The simplest version of the idea needs no Coulomb force.

### An impurity with a sharp edge

Let impurities of density $N$ be placed independently at random, each presenting a target of area $\sigma$ to an electron of speed $v$. In time $dt$ the target sweeps a volume $\sigma v\,dt$ relative to the electron, which gives the independent-centre rate

$$W=Nv\sigma .$$

Now cut the path into lengths $a$, for the moment any fixed length. Around one such length draw a tube of cross-section $\sigma$. Its volume is $a\sigma$, and the mean number of impurities in it is

$$\mu=Na\sigma=\frac{aW}{v}. \tag{1}$$

To find the chance that the tube is empty, divide it into $M$ small cells. Each is occupied with probability $\mu/M$, independently of the others, so

$$P_{\rm empty}=\lim_{M\to\infty}\left(1-\frac{\mu}{M}\right)^M=e^{-\mu}.$$

The postulate is that a length $a$ contributes one collision if its tube holds at least one impurity, however many there are. The electron covers $v/a$ such lengths per unit time. Therefore

$$W_R=\frac{v}{a}\left[1-e^{-\mu}\right]=\frac{v}{a}\left[1-\exp\left(-\frac{aW}{v}\right)\right]. \tag{2}$$

Two limits test the result. For $\mu\ll1$, the expansion $e^{-\mu}=1-\mu+\mu^2/2-\dots$ gives

$$W_R\simeq W\left(1-\frac{\mu}{2}\right).$$

The lost part has a direct meaning: a length $a$ holds two targets with probability close to $\mu^2/2$, and one of the two is then discarded. For $\mu\gg1$ almost every length holds a target, and $W_R\to v/a$.

Equation (2) follows from the postulate and from random placement. The postulate itself has not been derived from the Schrödinger equation. It replaces a many-centre scattering problem by a rule for choosing one centre.

### Choosing which impurity is kept

For a Coulomb centre the size of the deflection matters, so the rule must say which impurity is kept. The one kept is that with the smallest impact parameter $b$, the distance by which the undeflected path would miss the centre. An impurity at $b$ acts only if the tube of radius $b$ and length $a$ contains no other. By the same counting as before, this has probability

$$P(b)=\exp(-\pi Nab^2). \tag{3}$$

If the target extends to $b_{\max}$, with $\sigma=\pi b_{\max}^2$, the effective cross-section is the ring area $2\pi b\,db$ weighted by $P(b)$. With $s=\pi b^2$ and $ds=2\pi b\,db$,

$$\sigma_R=\int_0^{b_{\max}}2\pi b\,e^{-\pi Nab^2}db
=\int_0^\sigma e^{-Nas}ds
=\frac{1-e^{-Na\sigma}}{Na}. \tag{4}$$

Multiplication by $Nv$ returns equation (2). Keeping the closest impurity therefore leaves the total rate unchanged. What the second version adds is knowledge of which encounters survive: close ones nearly always, and distant ones less often, down to a fraction $e^{-\mu}$ at the edge $b_{\max}$.

### Which length is the mean spacing?

The postulate does not fix $a$ beyond saying that it is a typical distance between impurities. I take the mean distance from an impurity to its nearest neighbour. The probability that no neighbour lies within $r$ is $\exp(-4\pi Nr^3/3)$. The mean of a positive random distance is the integral of the probability that it exceeds $r$, as integration by parts shows, so

$$a=\int_0^\infty e^{-4\pi Nr^3/3}dr .$$

Put $t=4\pi Nr^3/3$. Then $r=(3t/4\pi N)^{1/3}$ and $dr=\tfrac13(3/4\pi N)^{1/3}t^{-2/3}dt$, whence

$$a=\frac13\Gamma\left(\frac13\right)\left(\frac{3}{4\pi N}\right)^{1/3}
=\Gamma\left(\frac43\right)\left(\frac{4\pi N}{3}\right)^{-1/3}. \tag{5}$$

For $N=10^{16}\ \mathrm{cm^{-3}}$ this is 25.7 nm. A test with 40,000 random points at that density in a periodic box gave 25.75 nm. The alternative $N^{-1/3}$ is 46.4 nm, and $(2\pi N)^{-1/3}$ is 25.2 nm. The ceiling $v/a$ is inversely proportional to this choice, so it is an estimate with an uncertain factor of order one.

### Putting in the screened Coulomb force

I use Gaussian units, a parabolic band of effective mass $m$, static dielectric constant $\kappa$, and singly charged impurities. Let $\phi$ be the potential of a positive impurity. Non-degenerate electrons of mean density $n$ respond to a weak potential by changing their density by $ne\phi/k_BT$. Their charge is negative, so Poisson's equation reads

$$\nabla^2\phi=-\frac{4\pi}{\kappa}\left[e\,\delta(\mathbf r)-\frac{ne^2\phi}{k_BT}\right],$$

or

$$(\nabla^2-q_0^2)\phi=-\frac{4\pi e}{\kappa}\delta(\mathbf r),\qquad
q_0^2=\frac{4\pi ne^2}{\kappa k_BT}. \tag{6}$$

The solution is $\phi=e\,e^{-q_0r}/(\kappa r)$, with Debye length $1/q_0$. A Fourier transform replaces $\nabla^2$ by $-q^2$. The electron's potential energy then has the transform

$$|V_q|=\frac{4\pi e^2}{\kappa(q^2+q_0^2)},$$

with a negative sign for a donor and a positive one for an acceptor.

In the first Born approximation the cross-section follows from the golden rule. In a box of volume $L^3$ the squared matrix element is $|V_q|^2/L^6$, the density of final states per unit energy and solid angle is $L^3mk/[(2\pi)^3\hbar^2]$, and the incident flux is $v/L^3$ with $v=\hbar k/m$. Hence

$$\frac{d\sigma}{d\Omega}=\frac{2\pi}{\hbar}\frac{|V_q|^2}{L^6}
\frac{L^3mk}{(2\pi)^3\hbar^2}\frac{L^3}{v}
=\frac{m^2|V_q|^2}{4\pi^2\hbar^4}
=\left(\frac{2me^2}{\kappa\hbar^2}\right)^2\frac{1}{(q^2+q_0^2)^2}.$$

For elastic scattering through $\theta$, $q=2k\sin(\theta/2)$. Define

$$x=\sin^2\frac\theta2,\qquad \varepsilon=\left(\frac{q_0}{2k}\right)^2,\qquad R=\frac{e^2}{\kappa mv^2}. \tag{7}$$

Then $q^2+q_0^2=4k^2(x+\varepsilon)$. The prefactor becomes $2me^2/(4\kappa\hbar^2k^2)=R/2$, because $\hbar k=mv$, and

$$\frac{d\sigma}{d\Omega}=\frac{R^2}{4(x+\varepsilon)^2}. \tag{8}$$

Since $\cos\theta=1-2x$, we have $\sin\theta\,d\theta=2\,dx$. After the azimuthal integration $d\Omega=4\pi\,dx$, so

$$\sigma=\pi R^2\int_0^1\frac{dx}{(x+\varepsilon)^2}
=\pi R^2\left[\frac1\varepsilon-\frac1{1+\varepsilon}\right]
=\frac{\pi R^2}{\varepsilon(1+\varepsilon)}. \tag{9}$$

### The total rate when screening weakens

For small $\varepsilon$, $R^2/\varepsilon=4e^4/(\kappa^2\hbar^2v^2q_0^2)$. With equation (6),

$$W\simeq\frac{4\pi Ne^4}{\kappa^2\hbar^2vq_0^2}
=\frac{Ne^2k_BT}{\kappa\hbar^2v\,n}. \tag{10}$$

At fixed $N$, $T$ and $v$, the independent rate grows as $1/n$. The excluded rate tends instead to $v/a$. The dependence on speed is reversed as well: $W$ falls with $v$, while the ceiling rises with it. The strength of the charge has dropped out of the ceiling, though it still decides when the ceiling is reached.

A worked case uses rough values typical of GaAs: $m=0.067\,m_e$ and $\kappa=12.9$, at $T=77$ K. Take $N=10^{16}$ and $n=2\times10^{15}\ \mathrm{cm^{-3}}$. The Debye length is 48.6 nm. At energy $E=3k_BT=19.9$ meV, the output gives $k=0.187\ \mathrm{nm^{-1}}$, $v=3.23\times10^7$ cm/s, $R=2.804$ nm and $\varepsilon=3.020\times10^{-3}$. Thus

$$\sigma=\frac{\pi(2.804\ \mathrm{nm})^2}{0.003020\times1.003020}
\simeq8.15\times10^3\ \mathrm{nm^2},$$

$$\mu=(10^{-5}\ \mathrm{nm^{-3}})(25.71\ \mathrm{nm})(8154\ \mathrm{nm^2})\simeq2.10.$$

The ceiling is $v/a=1.26\times10^{13}\ \mathrm{s^{-1}}$. The independent rate $W=2.64\times10^{13}\ \mathrm{s^{-1}}$ is about twice as large, and equation (2) reduces it to

$$W_R=1.257\times10^{13}\,(1-e^{-2.097})\ \mathrm{s^{-1}}
\simeq1.10\times10^{13}\ \mathrm{s^{-1}}.$$

As a test, impurities were scattered at random in 400,000 slabs of thickness $a$ and the closest one was kept if it lay within $b_{\max}$. The resulting rate agreed with $W_R$ within the sampling error, which is about 0.06%.

At this energy and this $N$, $\mu=1$ occurs at $n=4.2\times10^{15}\ \mathrm{cm^{-3}}$. Lowering $n$ to $10^{10}\ \mathrm{cm^{-3}}$ in the formulas raises $W$ to $5.3\times10^{18}\ \mathrm{s^{-1}}$, while $W_R$ stays at $1.26\times10^{13}\ \mathrm{s^{-1}}$.

### Matching distance to angle

The total rate does not say how fast a current decays, because a collision through a small angle removes little momentum. To treat momentum we must know which angles belong to the excluded distant encounters.

A quantum cross-section has no impact parameter of its own. The model assigns one by equal areas, with larger distances giving smaller angles:

$$\pi b^2(\theta)=\int_{\theta}^{\pi}\frac{d\sigma}{d\Omega'}d\Omega'
=\pi R^2\int_x^1\frac{dx'}{(x'+\varepsilon)^2},$$

$$b^2=R^2\left[\frac1{x+\varepsilon}-\frac1{1+\varepsilon}\right]. \tag{11}$$

At $x=0$ this gives $b_{\max}^2=\sigma/\pi$, as it should. In the example $b_{\max}=51$ nm.

The limit $\varepsilon=0$ can be tested against a classical orbit. Equation (11) becomes $b^2=R^2(1/x-1)$, that is, $b=R\cot(\theta/2)$. For a repulsive Coulomb centre, conservation of angular momentum gives $\dot\varphi=vb/r^2$. Conservation of energy gives $|\dot r|=v\sqrt{1-2R/r-b^2/r^2}$, because $e^2/(\kappa r)$ divided by $mv^2/2$ is $2R/r$. With $u=1/r$, the angle swept from infinity to closest approach is

$$\varphi_0=\int_0^{u_{\max}}\frac{b\,du}{\sqrt{1-2Ru-b^2u^2}}
=\int_{R/b}^{\sqrt{1+R^2/b^2}}\frac{dw}{\sqrt{1+R^2/b^2-w^2}},$$

where $w=bu+R/b$ completes the square. The integral is $\pi/2-\arctan(R/b)$. The deflection is $\theta=\pi-2\varphi_0=2\arctan(R/b)$, which is the required relation. An attractive centre reverses the direction of deflection but not its size.

For $\varepsilon>0$, equation (11) is a definition, not the orbit in the screened potential. Nor can it be taken literally as the aim of a wave packet. A packet of width $b$ spreads in direction by about $1/(kb)$, while the unscreened deflection at $b\gg R$ is about $2R/b$. Their ratio $2kR$ does not depend on $b$ and is close to 1 here, so the spread is about as large as the deflection at every such distance.

## Second half: momentum loss, mobility and the limits of the model

The first half used impurity density $N$, electron density $n$, speed $v$, wave number $k$ and exclusion length $a$, with $q_0$ the inverse Debye length. It defined $x=\sin^2(\theta/2)$, $\varepsilon=(q_0/2k)^2$ and $R=e^2/(\kappa mv^2)$. The independent total rate $W$ becomes $W_R=(v/a)[1-e^{-aW/v}]$. An encounter at distance $b$ survives with probability $e^{-\pi Nab^2}$, and equation (11) links $b$ to the scattering angle.

### Momentum loss without exclusion

An elastic collision through $\theta$ removes on average a fraction $1-\cos\theta=2x$ of the momentum along the original direction. If all centres act independently, equation (8) and $d\Omega=4\pi dx$ give

$$\sigma_{m,\rm BH}=2\pi R^2\int_0^1\frac{x\,dx}{(x+\varepsilon)^2}.$$

Writing $x=(x+\varepsilon)-\varepsilon$ separates the integral into a logarithm and a power:

$$\sigma_{m,\rm BH}=2\pi R^2\left[\ln(x+\varepsilon)+\frac{\varepsilon}{x+\varepsilon}\right]_0^1
=2\pi R^2\left[\ln\left(1+\frac1\varepsilon\right)-\frac1{1+\varepsilon}\right]. \tag{12}$$

This is the Brooks-Herring result. As $\varepsilon\to0$ it diverges, but only as $\ln(1/\varepsilon)$, whereas the total cross-section diverges as $1/\varepsilon$. The factor $x$ has suppressed the small angles that dominate the total.

### Momentum loss with exclusion

The survival probability must now stand inside the angular integral. Define

$$c=\pi NaR^2,\qquad A=\frac{c}{1+\varepsilon},\qquad B=\frac c\varepsilon. \tag{13}$$

Equation (11) turns $e^{-\pi Nab^2}$ into $e^{A}e^{-c/(x+\varepsilon)}$. The momentum cross-section is therefore

$$\sigma_m=2\pi R^2e^A\int_0^1\frac{x}{(x+\varepsilon)^2}e^{-c/(x+\varepsilon)}dx.$$

Set $u=1/(x+\varepsilon)$. Then $x=1/u-\varepsilon$ and $dx=-du/u^2$. The factor $u^2$ from the denominator cancels the $1/u^2$, and the minus sign reverses the limits:

$$\sigma_m=2\pi R^2e^A\int_{1/(1+\varepsilon)}^{1/\varepsilon}
\left(\frac1u-\varepsilon\right)e^{-cu}du.$$

With the exponential integral $E_1(z)=\int_z^\infty e^{-t}dt/t$, the substitution $t=cu$ gives

$$\sigma_m=2\pi R^2e^A\left\{E_1(A)-E_1(B)
-\frac\varepsilon c\left(e^{-A}-e^{-B}\right)\right\}. \tag{14}$$

The momentum-relaxation rate is $1/\tau=Nv\sigma_m$.

The first limit to try is $a\to0$ at fixed $\varepsilon$, where exclusion should vanish. Then $c$, $A$ and $B$ all vanish. The difference $E_1(A)-E_1(B)=\int_A^Be^{-t}dt/t$ tends to $\ln(B/A)=\ln(1+1/\varepsilon)$. The last term tends to $(\varepsilon/c)(B-A)=1/(1+\varepsilon)$. Equation (12) is recovered.

For the example at $3k_BT$, $c=6.35\times10^{-3}$ and $2\pi R^2=49.4\ \mathrm{nm^2}$. The bracket in equation (12) is 4.81. In equation (14), $A\simeq0.00633$ and $B\simeq2.10$, and the braces times $e^A$ give 4.06. Since $Nv=3.233\times10^9\ \mathrm{nm^{-2}s^{-1}}$, the two rates are

$$\frac1{\tau_{\rm BH}}\simeq7.68\times10^{11}\ \mathrm{s^{-1}},\qquad
\frac1\tau\simeq6.48\times10^{11}\ \mathrm{s^{-1}}.$$

Exclusion removes 58% of the total rate but 16% of the momentum-relaxation rate, each relative to its independent-centre value. The difference arises because the discarded encounters are mainly the distant ones with small deflections. The slab simulation, with the closest impurity kept, gave $6.50\times10^{11}\ \mathrm{s^{-1}}$.

Keeping only the closest impurity in each length $a$ caps the total collision rate at $v/a$, but in the example it lowers the momentum-relaxation rate by only 16%, because the discarded encounters are mainly distant ones with small deflections. What remains is to find the momentum rate when screening weakens, calculate the mobility, and examine where the model ceases to be reliable.
